# Two-magnon linewidth of an ultrathin epitaxial film

A uniform precession can lose energy without heating the lattice directly: static disorder converts it into spin waves of the same frequency. This text derives the resulting ferromagnetic-resonance linewidth, its frequency dependence and its fourfold anisotropy for a cubic (001) film.

## 1. Premises and conventions

SI units are used, with $\gamma=g\mu_B/\hbar>0$. Linewidths $\Delta H$ are full widths at half maximum in applied field, at fixed frequency.

- The film has thickness $d$ and normal $z$. Its magnetisation, of magnitude $M_s$, is uniform across the thickness.
- The static magnetisation and the applied field $H$ lie in the plane along $x$, which is a ⟨100⟩ or ⟨110⟩ crystal direction. Small deflections are $m_y$ and $m_z$.
- Perpendicular anisotropy is absorbed in $M_{\rm eff}>0$, through the energy density $\tfrac12\mu_0M_sM_{\rm eff}m_z^2$.
- Exchange adds $Dk^2$ to both stiffness fields, where $D$ is related to the exchange constant $A$ by $A=\tfrac12\mu_0M_sD$.
- Dipolar and exchange terms are kept to first order in each.
- The cubic anisotropy constant fluctuates weakly from place to place. Its correlation length $\xi$ satisfies $k\xi\ll1$ for the waves involved. Scattering is calculated to leading order in this disorder.

## 2. Stiffness fields of the uniform mode

Let the in-plane angle from [100] be $\phi$ and the out-of-plane tilt be $\theta$. The cubic energy $K(m_1^{2}\,m_2^{2}+m_2^{2}\,m_3^{2}+m_3^{2}\,m_1^{2})$ becomes

$$E_c=K\left(\cos^4\theta\,\sin^2\phi\cos^2\phi+\sin^2\theta\cos^2\theta\right).$$

In units of $K$, its second derivatives at $\theta=0$ are $2\cos4\phi$ with respect to $\phi$ and $(3+\cos4\phi)/2$ with respect to $\theta$. Dividing the derivatives by $\mu_0M_s$ and defining $H_K$ through $K=\tfrac12\mu_0M_sH_K$ gives the contributions to the two stiffness fields. The totals, $H_1$ for in-plane and $H_2$ for out-of-plane deflection, are

| direction | $H_1$ | $H_2$ |
|---|---|---|
| ⟨100⟩ | $H+H_K$ | $H+H_K+M_{\rm eff}$ |
| ⟨110⟩ | $H-H_K$ | $H+H_K/2+M_{\rm eff}$ |

Here $H_K$ is the mean value, and $H_1,H_2>0$ is required for stability. The first derivatives of $E_c$ vanish in both directions, so fluctuations of $K$ exert no static torque and leave the equilibrium uniform.

The linearised equation of motion $\dot{\mathbf m}=-\gamma\mu_0\,\mathbf m\times\mathbf H_{\rm eff}$ reads

$$\dot m_y=-\gamma\mu_0H_{2}\,m_z,\qquad \dot m_z=\gamma\mu_0H_{1}\,m_y,$$

hence $\omega=\gamma\mu_0\sqrt{H_1H_2}$.

## 3. Which spin waves are degenerate?

Consider a wave with in-plane wavevector $\mathbf k$ at angle $\psi$ to the magnetisation. A sheet of magnetic charge $\sigma e^{i\mathbf k\cdot\mathbf r}$ at height $z_0$ produces the scalar potential $\sigma e^{i\mathbf k\cdot\mathbf r}e^{-k|z-z_0|}/(2k)$.

For the component $m_z$, the charges sit on the two surfaces. Averaging the field over the thickness gives the demagnetising factor

$$N_z=\frac{1-e^{-kd}}{kd}\simeq1-\frac{kd}{2}.$$

For the component along $\mathbf k$, the charge fills the film. Integrating the same potential over source and observation heights gives $N_k=1-N_z\simeq kd/2$. The cross terms average to zero by symmetry about the mid-plane.

Since $m_y$ has the component $m_y\sin\psi$ along $\mathbf k$, the stiffness fields become

$$H_1(k)=H_1+\tfrac12M_skd\sin^2\psi+Dk^2,$$
$$H_2(k)=H_2-\tfrac12M_skd+Dk^2.$$

Multiplying and keeping first order in each $k$-dependent contribution,

$$\frac{\omega_k^2-\omega^2}{(\gamma\mu_0)^2}=ak^2-b(\psi)k,$$
$$a=D(H_1+H_2),\qquad b(\psi)=\tfrac12M_sd\,(H_1-H_2\sin^2\psi).$$

A degenerate wave with $k>0$ therefore needs $b>0$, and it has $k_0=b/a$. This selects directions within $\psi_c$ of the magnetisation axis, on both sides and at both ends:

$$\psi_c=\arcsin\sqrt{H_1/H_2}.$$

The allowed directions together cover an angle $4\psi_c$.

## 4. How disorder couples the modes

Let the local cubic field be $H_K+\eta(\mathbf r)$, with $\langle\eta\rangle=0$. It changes the stiffness fields by $\eta_y$ and $\eta_z$. From Section 2, these changes are

- ⟨100⟩: $\eta_y=\eta$ and $\eta_z=\eta$;
- ⟨110⟩: $\eta_y=-\eta$ and $\eta_z=\eta/2$.

To remove the ellipticity of the precession, define

$$\alpha_m=\left(\frac{H_1}{H_2}\right)^{1/4}m_y+i\left(\frac{H_2}{H_1}\right)^{1/4}m_z .$$

Without disorder, $\dot\alpha_m=i\omega\alpha_m$. With disorder, substitution gives an extra term $iv(\mathbf r)\alpha_m$, where

$$v=\frac{\gamma\mu_0}{2}\left(\eta_y\sqrt{\frac{H_2}{H_1}}+\eta_z\sqrt{\frac{H_1}{H_2}}\right),$$

and a term in $\alpha_m^*$. The latter oscillates at $-\omega$, so it is non-resonant and does not enter the leading-order decay rate. To lowest order in the $k$-dependent terms, the same $v$ applies to the scattered waves.

For ⟨100⟩ the coupling simplifies to

$$v=\frac{\gamma\mu_0\,\eta}{2}\,\frac{H_1+H_2}{\sqrt{H_1H_2}}.$$

Take the correlation function $\langle\eta(\mathbf r)\eta(0)\rangle=\eta_0^2e^{-r^2/\xi^2}$. Its two-dimensional Fourier transform is $\pi\xi^2\eta_0^2e^{-k^2\xi^2/4}$. For $k\xi\ll1$ it reduces to the constant

$$S=\pi\xi^2\eta_0^2 .$$

## 5. Decay rate

The amplitude equations have the form of a Schrödinger equation with frequencies in place of energies. Fermi's golden rule therefore gives the decay rate of $|\alpha_m|^2$ for the uniform mode:

$$\frac1\tau=2\pi\int\frac{d^2k}{(2\pi)^2}\,S_v\,\delta(\omega_k-\omega),$$

where $S_v$ is $S$ multiplied by $(v/\eta)^2$.

Near degeneracy, $\omega_k-\omega=C(ak^2-bk)$ with $C=(\gamma\mu_0)^2/(2\omega)$. The radial integral at fixed direction is

$$\int_0^\infty k\,dk\,\delta\!\left[C(ak^2-bk)\right]=\frac{k_0}{C(2ak_0-b)}=\frac1{Ca}\qquad(b>0).$$

The root at $k=0$ contributes nothing because of the factor $k$. The quantity $b$ has cancelled, so every allowed direction carries equal weight. This is the origin of the arcsine: the angular integral is simply $4\psi_c$. Thus

$$\frac1\tau=\frac{2\psi_cS_v}{\pi Ca}.$$

## 6. From decay rate to field linewidth

The amplitude decays at the rate $1/(2\tau)$, so the full frequency width is $1/\tau$. For both directions,

$$\frac{d\omega}{dH}=\gamma\mu_0\frac{H_1+H_2}{2\sqrt{H_1H_2}}.$$

Dividing $1/\tau$ by this slope and inserting $S_v$, $C$ and $a$ for ⟨100⟩, all stiffness fields cancel except those in $\psi_c$:

$$\Delta H_{100}=\Gamma\,\psi_c,\qquad \Gamma=\frac{2}{\pi}\,\frac{S}{D}=\frac{2\xi^2\eta_0^2}{D}.$$

It remains to express $\psi_c$ through frequency. Along ⟨100⟩, $H_2-H_1=M_{\rm eff}$ and $H_1H_2=(\omega/\gamma\mu_0)^2$. Solving this pair with $\omega_M=\gamma\mu_0M_{\rm eff}$ gives

$$\gamma\mu_0H_{1,2}=\sqrt{\omega^2+(\omega_M/2)^2}\mp\omega_M/2 ,$$

with the upper sign for $H_1$. The Arias–Mills frequency dependence follows:

$$\boxed{\Delta H_{100}=\Gamma\arcsin\sqrt{\frac{\sqrt{\omega^2+(\omega_M/2)^2}-\omega_M/2}{\sqrt{\omega^2+(\omega_M/2)^2}+\omega_M/2}}}$$

The constant prefactor rests on $\eta_y=\eta_z$. Along ⟨110⟩ the same steps give

$$\Delta H_{110}=\Gamma\,\psi_c\left(\frac{H_2-H_1/2}{H_1+H_2}\right)^2,$$

where $\psi_c$ is evaluated with $M_{\rm eff}+3H_K/2$ in place of $M_{\rm eff}$. The squared factor is below one. For $H_K>0$, $\psi_c$ at fixed frequency is also smaller than along ⟨100⟩. The linewidth therefore differs between the two sets of axes and repeats every quarter turn.

## 7. Reading a frequency sweep

Set $\sinh u=2\omega/\omega_M$. The boxed formula becomes $\Delta H_{100}=\Gamma\arcsin\tanh(u/2)$, whose slope is

$$\frac{d\,\Delta H_{100}}{d(2\omega/\omega_M)}=\frac{\Gamma}{2\cosh(u/2)\cosh u}.$$

The slope falls as frequency rises, so the curve bends downwards. For $\omega\ll\omega_M$ the formula reduces to $\Delta H_{100}\simeq\Gamma\omega/\omega_M$. Gilbert damping $\alpha$ gives a linewidth $2\alpha\omega/(\gamma\mu_0)$, also linear in frequency. A straight-line fit in this range would therefore assign two-magnon scattering an apparent damping

$$\alpha_{\rm app}=\frac{1}{2}\,\frac{\Gamma}{M_{\rm eff}} .$$

## 8. Tilting the magnetisation out of plane

Now let the static magnetisation tilt by $\theta$ out of the plane, with cubic anisotropy omitted. Let $H_i>0$ be the total effective field along the magnetisation, including the perpendicular term. The uniform stiffness fields are $H_i$ and $H_i+M_{\rm eff}\cos^2\theta$.

Let $\psi$ be measured from the in-plane projection of the magnetisation, and let $p=M_skd/2$. Projecting the demagnetising factors of Section 3 onto the two transverse directions adds

- $p\sin^2\psi$ to the first stiffness field;
- $p(\cos^2\psi\sin^2\theta-\cos^2\theta)$ to the second;
- an off-diagonal term proportional to $p$, which enters $\omega_k^2$ as $p^2$ and is dropped.

The term linear in $p$ in $\omega_k^2/(\gamma\mu_0)^2$ is then

$$p\left[-H_i\cos2\theta+(H_i+M_{\rm eff})\cos^2\theta\sin^2\psi\right].$$

Its lowest value over direction occurs at $\psi=0$ and equals $-pH_i\cos2\theta$. This is negative for $\theta<\pi/4$. Beyond $\pi/4$, or 45 degrees, the linear term is positive in every direction, and exchange raises the frequency further. Within this expansion no degenerate wave with $k>0$ remains, and the two-magnon channel closes.

## 9. Numerical illustration

Consider a model cubic (001) film standing in for epitaxial Fe₃Si. All its parameters are assumed, and the results belong to the model:

| assumed parameter | value |
|---|---|
| thickness $d$ | 8 nm |
| $\mu_0M_s$ | 1.25 T |
| $\mu_0M_{\rm eff}$ | 1.15 T |
| mean cubic field $\mu_0H_K$ | 15 mT |
| fluctuation $\mu_0\eta_0$ | 8 mT |
| correlation length $\xi$ | 10 nm |
| exchange constant $A$ | 1.5 × 10⁻¹¹ J/m |
| $g$ factor | 2 |

The resonance frequency is 10 GHz. First, $\mu_0\Gamma$ = 0.424 mT. The two field directions then give

| quantity | ⟨100⟩ | ⟨110⟩ |
|---|---|---|
| resonance field $\mu_0H$ (mT) | 86.9 | 115 |
| $\psi_c$ (degrees) | 16.6 | 16.3 |
| $\mu_0\Delta H$ (mT) | 0.123 | 0.0957 |

The ⟨110⟩ linewidth is 0.780 of the ⟨100⟩ linewidth. The apparent low-frequency damping along ⟨100⟩ is $\alpha_{\rm app}$ = 1.85 × 10⁻⁴.

The premises can be checked along ⟨100⟩. The largest degenerate wavevector, at $\psi=0$, is $k_0$ = 12.5 µm⁻¹, which gives $k_0\xi$ = 0.125. Solving with the unexpanded product $H_1(k)H_2(k)$ from Section 3 changes this wavevector by less than a tenth. At $\psi=0$ the spin-wave frequency dips below $\omega$ by at most $Cb^2/(4a)$, and the decay rate $1/\tau$ is 0.105 of that depth.